# The Pasternack–Sternheimer rule for hydrogenic radial integrals: test program

```python
# Pasternack-Sternheimer rule (Hartree atomic units, V = -Z/r).
# I_s = int_0^inf R_nl R_nl' r^(-s) r^2 dr = 0 for equal n, l > l', integer 2 <= s <= l-l'+1,
# and I_s is nonzero at s = 1 and s = l-l'+2.
# Symbols: kappa = Z/n, x = 2 kappa r, m = n-l-1, a = 2l+1, k = n-l'-1, b = 2l'+1,
# Delta = l-l', M(t) = int x^(b+t) e^-x L^b_k dx, J_s = int x^(l+l'+2-s) e^-x L^a_m L^b_k dx.
# Definition side: Frobenius series of the radial equation integrated exactly, or quadrature.
from fractions import Fraction as F
from functools import lru_cache
from math import factorial as fac, comb, sqrt, exp
import numpy as np, sympy as sp, mpmath as mp
from scipy.special import eval_genlaguerre, eval_legendre
from scipy.constants import physical_constants
mp.mp.dps = 40
CM = physical_constants['hartree-inverse meter relationship'][0] / 100
tomp = lambda q: mp.mpf(q.numerator) / q.denominator

@lru_cache(None)
def series(n, l, Z):
    c = [F(1)]
    for j in range(n - l - 1):
        c.append(c[-1] * 2 * (F(Z, n) * (j + l + 1) - Z) / ((j + 1) * (j + 2 * l + 2)))
    return c

@lru_cache(None)
def raw(n, l, n2, l2, s, Z):  # exact unnormalized integral, integer s
    al = F(Z, n) + F(Z, n2)
    p0 = l + l2 + 2 - s
    return sum(c * d * fac(p0 + i + j) / al ** (p0 + i + j + 1)
               for i, c in enumerate(series(n, l, Z)) for j, d in enumerate(series(n2, l2, Z)))

def norm(n, l, Z): return mp.sqrt(tomp(raw(n, l, n, l, 0, Z)))
def I_def(n, l, n2, l2, s, Z=1): return tomp(raw(n, l, n2, l2, s, Z)) / (norm(n, l, Z) * norm(n2, l2, Z))
def R_def(n, l, Z, r):
    return r**l * mp.exp(-Z * r / n) * mp.polyval([tomp(c) for c in series(n, l, Z)[::-1]], r) / norm(n, l, Z)

def moment(t, k, b):
    v = mp.gamma(b + t + 1)
    for j in range(k):
        v *= mp.mpf(j - t) / (j + 1)
    return v
def J_formula(n, l, lp, s):
    m, a, k, b = n - l - 1, 2 * l + 1, n - lp - 1, 2 * lp + 1
    return sum((-1)**i * mp.mpf(comb(m + a, m - i)) / fac(i) * moment(l - lp + 1 - s + i, k, b) for i in range(m + 1))
def root(n, l, lp): return mp.sqrt(mp.mpf(fac(n-l-1) * fac(n-lp-1)) / (fac(n+l) * fac(n+lp))) / (2 * n)
def pref(n, l, lp, s, Z): return (mp.mpf(2 * Z) / n)**s * root(n, l, lp)

# the series solves the radial equation and equals the normalized Laguerre form
r, x = sp.symbols('r x', positive=True)
for n, l, Z in [(2, 0, 1), (4, 1, 2), (5, 0, 1), (5, 3, 3)]:
    u = r**(l+1) * sp.exp(-Z*r/n) * sum(sp.Rational(c.numerator, c.denominator) * r**j for j, c in enumerate(series(n, l, Z)))
    res = -sp.diff(u, r, 2)/2 + (sp.Rational(l*(l+1), 2)/r**2 - Z/r + sp.Rational(Z*Z, 2*n*n)) * u
    assert sp.simplify(sp.expand(res * sp.exp(Z*r/n))) == 0
    for rv in (0.31, 1.7, 6.3):
        xv = 2 * Z * rv / n
        lag = (2*Z/n)**1.5 * sqrt(fac(n-l-1) / (2*n*fac(n+l))) * xv**l * exp(-xv/2) * eval_genlaguerre(n-l-1, 2*l+1, xv)
        assert abs(lag - float(R_def(n, l, Z, mp.mpf(rv)))) < 1e-12

# Rodrigues form and moment lemma (quadrature, real t)
for k, b in [(2, 1), (4, 1), (3, 3)]:
    Lk = sp.expand(sp.assoc_laguerre(k, b, x))
    rod = sp.exp(x) * x**(-b) * sp.diff(x**(k+b) * sp.exp(-x), x, k) / fac(k)
    assert sp.simplify(sp.expand(rod) - Lk) == 0
    cf = [mp.mpf(int(c.p)) / int(c.q) for c in sp.Poly(Lk, x).all_coeffs()]
    for t in (-1, mp.mpf('-0.5'), 0, 1, mp.mpf('1.5'), k - 1, k, k + 2):
        q = mp.quad(lambda y: y**(b+t) * mp.exp(-y) * mp.polyval(cf, y), [0, 2, 10, 40, 150])
        assert abs(q - moment(t, k, b)) < 1e-20 * (1 + mp.gamma(b + t + k + 1))

# rule (exact zeros), edges, general sum, recursion (exact)
zeros = 0
for Z in (1, 2):
    for n in range(2, 11):
        for l in range(n):
            for lp in range(l + 1):
                Dl = l - lp
                for s in range(2, Dl + 2):
                    assert raw(n, l, n, lp, s, Z) == 0
                    zeros += 1
                e1 = (-1)**Dl * mp.mpf(Z)/n**2 * mp.sqrt(mp.mpf(fac(n+lp)*fac(n-lp-1)) / (fac(n+l)*fac(n-l-1)))
                e2 = pref(n, l, lp, Dl+2, Z) * mp.mpf(fac(n+l)*fac(2*lp)) / (fac(n-l-1)*fac(2*l+1))
                assert abs(I_def(n, l, n, lp, 1, Z) / e1 - 1) < 1e-30
                assert abs(I_def(n, l, n, lp, Dl+2, Z) / e2 - 1) < 1e-30
                for s in range(-3, l + lp + 3):
                    d0 = I_def(n, l, n, lp, s, Z)
                    assert abs(d0 - pref(n, l, lp, s, Z) * J_formula(n, l, lp, s)) < 1e-25 * (1 + abs(d0))
                g = lambda p: raw(n, l, n, lp, -p, Z)
                for t in range(-(l + lp), 5):
                    assert (t*t - Dl*Dl) * ((l+lp+1)**2 - t*t) * g(t-2) == \
                        4*t * (Z*(2*t+1) * g(t-1) - (t+1) * F(Z, n)**2 * g(t))
print("exact zeros found, n=2..10, Z=1,2:", zeros)

# different shells: Wronskian identity and acceleration form
En = lambda n, Z: -F(Z*Z, 2*n*n)
for n, l, n2, l2, Z in [(3, 2, 4, 0, 1), (2, 1, 1, 0, 1), (4, 3, 6, 1, 2), (5, 2, 3, 1, 3), (3, 1, 5, 2, 1)]:
    w = En(n, Z) - En(n2, Z)
    assert (l*(l+1) - l2*(l2+1)) * raw(n, l, n2, l2, 2, Z) == 2 * w * raw(n, l, n2, l2, 0, Z) != 0
    if abs(l - l2) == 1:
        assert Z * raw(n, l, n2, l2, 2, Z) == w * w * raw(n, l, n2, l2, -1, Z)

# worked example 5f-5s
n, l, lp = 5, 3, 0
print(f"H 5f-5s: Z=1 m={n-l-1} a={2*l+1} k={n-lp-1} b={2*lp+1} Delta={l-lp} 2kappa={2/n} 1/bohr")
print("L^a_m(x) =", sp.expand(sp.assoc_laguerre(n-l-1, 2*l+1, x)))
print("M(t), t=-1..5:", [int(mp.nint(moment(t, n-lp-1, 2*lp+1))) for t in range(-1, 6)])
print(f"sqrt(m!k!/((n+l)!(n+l')!))/(2n) = {float(root(n, l, lp)):.6e}")
for s in range(0, 6):
    print(f"s={s}: J_s = {float(J_formula(n, l, lp, s)):.1f}, I_s = {float(I_def(n, l, n, lp, s)):.6e} bohr^-{s}")
sh = mp.mpf('2.5')
qh = mp.quad(lambda y: R_def(n, l, 1, y) * R_def(n, lp, 1, y) * y**(2 - sh), [0, 5, 20, 60, 150, 400])
assert abs(qh / (pref(n, l, lp, sh, 1) * J_formula(n, l, lp, sh)) - 1) < 1e-15 and abs(qh) > 1e-7
print(f"s=2.5: J_s = {float(J_formula(n, l, lp, sh)):.6f}, I_s = {float(qh):.6e} bohr^-2.5")
print(f"3d-4s: E-E' = {float(En(3,1)-En(4,1)):.6e} hartree, I_0 = {float(I_def(3,2,4,0,0)):.6f}")
print(f"3d-4s: I_2 = {float(I_def(3,2,4,0,2)):.6e} bohr^-2, I_3 = {float(I_def(3,2,4,0,3)):.6e} bohr^-3")
assert raw(3, 2, 4, 0, 3, 1) != 0
print(f"2p-1s: omega = {float(En(2,1)-En(1,1)):.4f} hartree, I_-1 = {float(I_def(2,1,1,0,-1)):.6f} bohr")
print(f"2p-1s: I_2 = {float(I_def(2,1,1,0,2)):.6f} bohr^-2")
for s in (-1, 1, 2, 3):
    print(f"2p-2s: I_{s} = {float(I_def(2,1,2,0,s)):.6f} bohr^{-s}")

# degenerate oscillator pair, V = r^2/2
ud, us = r**3 * sp.exp(-r**2/2), r * (sp.Rational(3, 2) - r**2) * sp.exp(-r**2/2)
Eo = [sp.simplify((-sp.diff(u, r, 2)/2 + (sp.Rational(L*(L+1), 2)/r**2 + r**2/2) * u) / u) for u, L in ((ud, 2), (us, 0))]
assert Eo[0] == Eo[1] and Eo[0].is_number
gint = lambda f: mp.quad(sp.lambdify(r, sp.expand(f), 'mpmath'), [0, 1, 3, 6, 12])
no = mp.sqrt(gint(ud**2) * gint(us**2))
o2, o3, o1 = gint(ud*us/r**2)/no, gint(ud*us/r**3)/no, gint(ud*us*r)/no
assert abs(o2) < 1e-25 and abs(o3) > 0.05 and abs((2*6 - 6**2) * o3 - 4 * o1) < 1e-25
print(f"oscillator 1d-2s: E = {float(Eo[0])} hartree, |I_2| = {abs(float(o2)):.6f} bohr^-2")
print(f"oscillator 1d-2s: I_3 = {float(o3):.6f} bohr^-3, <V'> = {float(o1):.6f} hartree/bohr")

# multipoles P_K / r^(K+1), magnetic quantum number 0 in both states
xg, wg = np.polynomial.legendre.leggauss(40)
ang = lambda A, K, B: 0.5*sqrt((2*A+1)*(2*B+1)) * np.sum(wg*eval_legendre(A, xg)*eval_legendre(K, xg)*eval_legendre(B, xg))
for n in range(2, 7):
    for K in (1, 2, 3):
        for A in range(n):
            for B in range(A):
                if abs(ang(A, K, B)) > 1e-10:
                    assert (raw(n, A, n, B, K + 1, 1) == 0) == (A - B == K)
for n, A, B, K in [(3, 2, 0, 2), (4, 3, 1, 2), (3, 2, 2, 2), (4, 3, 0, 3), (3, 2, 1, 3)]:
    print(f"n={n} l={A} l'={B} K={K}: angular {ang(A,K,B):.6f}, radial {float(I_def(n,A,n,B,K+1)):.6e} bohr^-{K+1}")
stark = ang(1, 1, 0) * float(I_def(2, 1, 2, 0, -1))
assert abs(stark + 3) < 1e-12
print(f"<2s|z|2p0> = {stark:.6f} bohr")

# Coulomb plus point dipole d cos(theta)/r^2, solved exactly by separation
lam = sp.Rational(3, 10)
for nr in (0, 1):
    kp = 1 / (nr + lam + 1)
    u = r**(lam+1) * sp.exp(-kp*r) * (1 + nr * (kp*(lam+1) - 1) / (lam+1) * r)
    res = -sp.diff(u, r, 2)/2 + (lam*(lam+1)/(2*r**2) - 1/r + kp**2/2) * u
    assert abs(sp.N(res.subs(r, sp.Rational(17, 10)), 30)) < 1e-20
lm = 12
cosm = np.array([[ang(A, 1, B) for B in range(lm)] for A in range(lm)])
shifts = {}
for d in (0.01, 0.02):
    ev = np.linalg.eigvalsh(np.diag([A*(A+1.0) for A in range(lm)]) + 2*d*cosm)
    for name, idx, nr, c2 in (('2s', 0, 1, -1/12), ('2p0', 1, 0, 1/60)):
        lv = -0.5 + sqrt(0.25 + ev[idx])
        dE = 0.125 - 0.5 / (nr + lv + 1)**2
        shifts[name, d] = dE
        assert abs(dE / (c2*d*d) - 1) < 5*d*d  # next order is relatively O(d^2)
        print(f"d={d} au {name}: lambda={lv:.8f}, shift={dE:.5e} hartree = {dE*CM:.4f} cm^-1")
        print(f"d={d} au {name}: shift/d^2 = {dE/d**2:.6f} hartree/au^2")
for name in ('2s', '2p0'):
    ratio = shifts[name, 0.02] / shifts[name, 0.01]
    assert abs(ratio - 4) < 0.01
    print(f"{name}: shift ratio on doubling d = {ratio:.5f}")
print(f"1 hartree = {CM:.2f} cm^-1")
print("all good")
```

Printed output:

```
exact zeros found, n=2..10, Z=1,2: 990
H 5f-5s: Z=1 m=1 a=7 k=4 b=1 Delta=3 2kappa=0.4 1/bohr
L^a_m(x) = 8 - x
M(t), t=-1..5: [1, 0, 0, 0, 0, 120, 3600]
sqrt(m!k!/((n+l)!(n+l')!))/(2n) = 2.227177e-04
s=0: J_s = -2640.0, I_s = -5.879747e-01 bohr^-0
s=1: J_s = -120.0, I_s = -1.069045e-02 bohr^-1
s=2: J_s = 0.0, I_s = 0.000000e+00 bohr^-2
s=3: J_s = 0.0, I_s = 0.000000e+00 bohr^-3
s=4: J_s = 0.0, I_s = 0.000000e+00 bohr^-4
s=5: J_s = 8.0, I_s = 1.824503e-05 bohr^-5
s=2.5: J_s = 1.077493, I_s = 2.428393e-05 bohr^-2.5
3d-4s: E-E' = -2.430556e-02 hartree, I_0 = 0.065380
3d-4s: I_2 = -5.296998e-04 bohr^-2, I_3 = 1.931197e-05 bohr^-3
2p-1s: omega = 0.3750 hartree, I_-1 = 1.290266 bohr
2p-1s: I_2 = 0.181444 bohr^-2
2p-2s: I_-1 = -5.196152 bohr^1
2p-2s: I_1 = -0.144338 bohr^-1
2p-2s: I_2 = 0.000000 bohr^-2
2p-2s: I_3 = 0.072169 bohr^-3
oscillator 1d-2s: E = 3.5 hartree, |I_2| = 0.000000 bohr^-2
oscillator 1d-2s: I_3 = 0.237883 bohr^-3, <V'> = -1.427299 hartree/bohr
n=3 l=2 l'=0 K=2: angular 0.447214, radial 0.000000e+00 bohr^-3
n=4 l=3 l'=1 K=2: angular 0.392792, radial 0.000000e+00 bohr^-3
n=3 l=2 l'=2 K=2: angular 0.285714, radial 2.469136e-03 bohr^-3
n=4 l=3 l'=0 K=3: angular 0.377964, radial 0.000000e+00 bohr^-4
n=3 l=2 l'=1 K=3: angular 0.331970, radial 1.226923e-03 bohr^-4
<2s|z|2p0> = -3.000000 bohr
d=0.01 au 2s: lambda=-0.00006667, shift=-8.33410e-06 hartree = -1.8291 cm^-1
d=0.01 au 2s: shift/d^2 = -0.083341 hartree/au^2
d=0.01 au 2p0: lambda=1.00001333, shift=1.66657e-06 hartree = 0.3658 cm^-1
d=0.01 au 2p0: shift/d^2 = 0.016666 hartree/au^2
d=0.02 au 2s: lambda=-0.00026671, shift=-3.33456e-05 hartree = -7.3185 cm^-1
d=0.02 au 2s: shift/d^2 = -0.083364 hartree/au^2
d=0.02 au 2p0: lambda=1.00005332, shift=6.66517e-06 hartree = 1.4628 cm^-1
d=0.02 au 2p0: shift/d^2 = 0.016663 hartree/au^2
2s: shift ratio on doubling d = 4.00111
2p0: shift ratio on doubling d = 3.99933
1 hartree = 219474.63 cm^-1
all good
```
